# Hafnium–silicon–oxygen phase diagrams at fixed oxygen potential by linear programming: a numerical check

```python
"""Hf-Si-O phase diagram at fixed oxygen chemical potential mu_O.

Result under test: minimising sum_j w_j (G_j - mu_O o_j) at fixed metal content
gives the stable phases; linear programs over the chemical potentials give the
exact mu_O window of every phase and of every two-phase contact.
h, s, o : Hf, Si, O atoms per formula unit;  G : formation free energy (hartree)
x       : Hf/(Hf+Si);  omega : grand potential per metal atom (hartree)
The G values are round model parameters. mu_O = 0 is half an O2 molecule at rest
in its vibrational ground state. Gas properties use a computed O2 molecule.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import linprog
from pyscf import gto, dft
from pyscf.data import elements

MODEL = {
    "Hf": (1, 0, 0, 0.0), "Hf2Si": (2, 1, 0, -0.065),
    "Hf3Si2": (3, 2, 0, -0.120), "Hf5Si4": (5, 4, 0, -0.225),
    "HfSi": (1, 1, 0, -0.050), "HfSi2": (1, 2, 0, -0.070),
    "Si": (0, 1, 0, 0.0), "SiO": (0, 1, 1, -0.160),
    "SiO2": (0, 1, 2, -0.330), "HfO2": (1, 0, 2, -0.420),
    "HfSiO4": (1, 1, 4, -0.760),
}
NAMES = list(MODEL)
INDEX = {name: i for i, name in enumerate(NAMES)}
ATOMS = np.array([MODEL[n][:3] for n in NAMES], dtype=float)
G_MODEL = np.array([MODEL[n][3] for n in NAMES])
METALS = ATOMS[:, 0] + ATOMS[:, 1]
X_PHASE = ATOMS[:, 0] / METALS
MU_FLOOR = -0.25          # lower edge of the diagram, hartree
MIN_WIDTH = 1e-5          # narrower windows are single transition points
EV = const.physical_constants["Hartree energy in eV"][0]


def open_equilibrium(x, mu_o):
    """Grand-potential linear program: omega, amounts, metal potentials."""
    res = linprog(G_MODEL - mu_o * ATOMS[:, 2], A_eq=ATOMS[:, :2].T,
                  b_eq=[x, 1 - x], bounds=(0, None), method="highs")
    assert res.status == 0
    return res.fun, res.x, res.eqlin.marginals


def closed_equilibrium(content, energies):
    """Free-energy minimum at fixed Hf, Si, O content; O2 gas is allowed."""
    atoms = np.vstack([ATOMS, [0, 0, 1]])
    res = linprog(np.append(energies, 0.0), A_eq=atoms.T, b_eq=content,
                  bounds=(0, None), method="highs")
    assert res.status == 0
    return res.fun, res.x, res.eqlin.marginals


def window(members, energies):
    """Range of mu_O in which all members are stable together, or None."""
    rows = [INDEX[m] for m in members]
    ends = []
    for sign in (1, -1):
        res = linprog([0, 0, sign], A_ub=ATOMS, b_ub=energies,
                      A_eq=ATOMS[rows], b_eq=energies[rows],
                      bounds=[(None, None), (None, None), (MU_FLOOR, 0)],
                      method="highs")
        if res.status == 2:
            return None
        assert res.status == 0
        ends.append(res.x[2])
    return tuple(ends) if ends[1] - ends[0] > MIN_WIDTH else None


def omega_by_enumeration(x, mu_o):
    """Lowest value over all explicit one- and two-phase mixtures."""
    phi = (G_MODEL - mu_o * ATOMS[:, 2]) / METALS
    best = np.inf
    for a, b in itertools.product(range(len(NAMES)), repeat=2):
        xa, xb = X_PHASE[a], X_PHASE[b]
        if abs(xa - x) < 1e-12:
            best = min(best, phi[a])
        elif xa < x <= xb:
            best = min(best, phi[a] + (phi[b] - phi[a]) * (x - xa) / (xb - xa))
    return best


def geometric_hull(mu_o):
    """Stable phases from Si to Hf, from the turning test of a lower hull."""
    phi = (G_MODEL - mu_o * ATOMS[:, 2]) / METALS
    lowest = {}
    for i in np.argsort(phi):
        lowest.setdefault(round(X_PHASE[i], 10), i)
    hull = []
    for key in sorted(lowest):
        c = lowest[key]
        while len(hull) > 1:
            a, b = hull[-2:]
            turn = ((X_PHASE[b] - X_PHASE[a]) * (phi[c] - phi[a])
                    - (phi[b] - phi[a]) * (X_PHASE[c] - X_PHASE[a]))
            if turn > 0:
                break
            hull.pop()
        hull.append(c)
    return [NAMES[i] for i in hull]


def contact_bounds(energies):
    """Closed formula for the HfO2 | Si contact window."""
    low, high = MU_FLOOR, 0.0
    for (h, s, o), g in zip(ATOMS, energies):
        slope, room = o - 2 * h, g - h * energies[INDEX["HfO2"]]
        if slope > 0:
            high = min(high, room / slope)
        elif slope < 0:
            low = max(low, room / slope)
    return low, high


rng = np.random.default_rng(7)

# Linear program against explicit enumeration of mixtures
for x, mu in zip(rng.uniform(0.01, 0.99, 60), rng.uniform(-0.24, 0, 60)):
    omega, amount, metal_mu = open_equilibrium(x, mu)
    assert abs(omega - omega_by_enumeration(x, mu)) < 1e-7
    assert np.sum(amount > 1e-8) <= 2
    assert np.all(ATOMS[:, :2] @ metal_mu <= G_MODEL - mu * ATOMS[:, 2] + 1e-6)

# Potentials and oxygen content against finite differences
step = 1e-4
for mu in (-0.180, -0.172, -0.168, -0.160):
    omega, amount, metal_mu = open_equilibrium(0.2, mu)
    slope_x = (omega_by_enumeration(0.2 + step, mu)
               - omega_by_enumeration(0.2 - step, mu)) / (2 * step)
    slope_mu = (omega_by_enumeration(0.2, mu + step)
                - omega_by_enumeration(0.2, mu - step)) / (2 * step)
    assert abs(slope_x - (metal_mu[0] - metal_mu[1])) < 1e-6
    assert abs(slope_mu + amount @ ATOMS[:, 2]) < 1e-6

# Legendre transform of the closed system
oxygen_grid = np.linspace(0, 2.5, 51)
closed_curve = np.array([closed_equilibrium([0.5, 0.5, n], G_MODEL)[0]
                         for n in oxygen_grid])
for mu in (-0.180, -0.172, -0.168, -0.100):
    transformed = np.min(closed_curve - mu * oxygen_grid)
    assert abs(transformed - open_equilibrium(0.5, mu)[0]) < 1e-7

# Windows of phases and contacts against the geometric hull
phase_window = {n: window([n], G_MODEL) for n in NAMES}
pair_window = {}
for pair in itertools.combinations(NAMES, 2):
    found = window(pair, G_MODEL)
    if found:
        pair_window[frozenset(pair)] = found
for mu in np.concatenate([rng.uniform(-0.24, -0.001, 300),
                          rng.uniform(-0.215, -0.155, 500)]):
    hull = geometric_hull(mu)
    stable = {n for n, w in phase_window.items() if w and w[0] < mu < w[1]}
    contacts = {p for p, w in pair_window.items() if w[0] < mu < w[1]}
    assert stable == set(hull)
    assert contacts == {frozenset(p) for p in zip(hull[:-1], hull[1:])}
assert phase_window["SiO"] is None

# HfO2 | Si contact: closed formula against linear programs
low, high = pair_window[frozenset(("HfO2", "Si"))]
assert np.allclose(contact_bounds(G_MODEL), (low, high), atol=1e-6)
present = absent = 0
for _ in range(40):
    trial = G_MODEL + rng.uniform(-0.01, 0.01, len(NAMES))
    trial[[INDEX["Hf"], INDEX["Si"]]] = 0.0
    formula, found = contact_bounds(trial), window(("HfO2", "Si"), trial)
    if found:
        present += 1
        assert np.allclose(formula, found, atol=1e-6)
    else:
        absent += 1
        assert formula[1] - formula[0] < 2 * MIN_WIDTH
assert present > 0 and absent > 0

# Exchange reaction 2 HfO2 + 3 Si -> HfSiO4 + HfSi2 decides the contact
g_oxide = G_MODEL[INDEX["HfO2"]]
g_products = G_MODEL[INDEX["HfSiO4"]] + G_MODEL[INDEX["HfSi2"]]
exchange = g_products - 2 * g_oxide
assert abs((high - low) - exchange / 2) < 1e-6
threshold = g_products / 2


def with_oxide(value):
    changed = G_MODEL.copy()
    changed[INDEX["HfO2"]] = value
    return changed


assert window(("HfO2", "Si"), with_oxide(threshold - 0.001)) is not None
assert window(("HfO2", "Si"), with_oxide(threshold + 0.001)) is None
weak_oxide = with_oxide(g_oxide + 0.010)
replacement = window(("HfSi2", "HfSiO4"), weak_oxide)
assert replacement is not None
products = {}
for label, energies in (("model", G_MODEL), ("weaker HfO2", weak_oxide)):
    _, amount, _ = closed_equilibrium([2, 3, 4], energies)
    products[label] = {n for n, w in zip(NAMES, amount) if w > 1e-7}
assert products["model"] == {"HfO2", "Si"}
assert products["weaker HfO2"] == {"HfSiO4", "HfSi2"}

# A closed three-phase mixture fixes mu_O at the matching transition
buffer_mu = closed_equilibrium([0.5, 0.5, 0.75], G_MODEL)[2][2]
assert abs(buffer_mu - low) < 1e-6

# O2 molecule: unrestricted PBE, cc-pVDZ
density = None


def oxygen_energy(distance):
    global density
    mol = gto.M(atom=[["O", (0, 0, 0)], ["O", (0, 0, distance)]], unit="Bohr",
                basis="cc-pvdz", spin=2, verbose=0)
    field = dft.UKS(mol)
    field.xc = "pbe"
    field.conv_tol = 1e-10
    energy = field.kernel(dm0=density)
    assert field.converged and abs(field.spin_square()[0] - 2) < 0.05
    density = field.make_rdm1()
    return energy


centre = 2.32
offsets = np.linspace(-0.12, 0.12, 5)
scan = np.array([oxygen_energy(centre + d) for d in offsets])
curve = np.poly1d(np.polyfit(offsets, scan - scan[2], 4))
assert abs(curve(-0.03) - (oxygen_energy(centre - 0.03) - scan[2])) < 5e-6
roots = [r.real for r in curve.deriv().roots
         if abs(r.imag) < 1e-10 and abs(r.real) < 0.12]
assert len(roots) == 1 and curve.deriv(2)(roots[0]) > 0
bond = centre + roots[0]
atom_mass = elements.MASSES[8] * const.atomic_mass / const.m_e
frequency = np.sqrt(curve.deriv(2)(roots[0]) / (atom_mass / 2))
rotation = 1 / (atom_mass * bond**2)      # B = 1/(2 * reduced mass * bond^2)

HARTREE_J = const.physical_constants["Hartree energy"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
BAR = const.bar * BOHR_M**3 / HARTREE_J
TEMPERATURE = 1200.0
kT = const.k * TEMPERATURE / HARTREE_J


def gas_mu(pressure_bar):
    """Oxygen potential per atom from the ideal-gas formula."""
    wavelength = np.sqrt(2 * np.pi / (2 * atom_mass * kT))
    internal = 3 * kT / (2 * rotation) / (1 - np.exp(-frequency / kT))
    return 0.5 * kT * np.log(pressure_bar * BAR * wavelength**3
                             / (kT * internal))


mu_one_bar = gas_mu(1.0)


def pressure_for(mu):
    return np.exp(2 * (mu - mu_one_bar) / kT)


# Gas formula against explicit sums over box, rotor and oscillator levels
box = 1000.0
n = np.arange(1, 80001, dtype=float)
q_line = np.exp(-(np.pi * n / box)**2 / (4 * atom_mass * kT)).sum()
odd = np.arange(1, 400, 2)
q_rot = ((2 * odd + 1) * np.exp(-rotation * odd * (odd + 1) / kT)).sum()
q_vib = np.exp(-frequency * np.arange(200) / kT).sum()
molecules = BAR * box**3 / kT
mu_from_sums = -0.5 * kT * np.log(3 * q_line**3 * q_rot * q_vib / molecules)
assert abs(mu_from_sums - mu_one_bar) < 5e-6
assert abs(gas_mu(pressure_for(high)) - high) < 1e-10

# Printed results
print("Model formation free energies (hartree per formula unit):")
for name, g in zip(NAMES, G_MODEL):
    print(f"  {name:7s} {g:.3f}")
print("Diagram: mu_O range (hartree), stable phases from Si to Hf")
edges = [MU_FLOOR]
for value in sorted(v for w in pair_window.values() for v in w):
    if value - edges[-1] > MIN_WIDTH:
        edges.append(value)
for a, b in zip(edges[:-1], edges[1:]):
    print(f"  {a:.4f} to {b:.4f}: " + ", ".join(geometric_hull((a + b) / 2)))
print("Equilibrium at x = 0.2 (formula units per metal atom):")
for mu in (-0.180, -0.172, -0.168, -0.160):
    omega, amount, metal_mu = open_equilibrium(0.2, mu)
    mix = " + ".join(f"{w:.3f} {n}" for n, w in zip(NAMES, amount) if w > 1e-8)
    print(f"  mu_O {mu:.3f} hartree: {mix}")
    print(f"    omega {omega:.5f}, mu_Hf {metal_mu[0]:.4f}, "
          f"mu_Si {metal_mu[1]:.4f} hartree; O per metal {amount @ ATOMS[:, 2]:.3f}")
print(f"HfO2|Si window: {low:.4f} to {high:.4f} hartree")
print(f"  the same in eV: {low * EV:.3f} to {high * EV:.3f} eV")
print(f"  width: {high - low:.4f} hartree = {(high - low) * EV:.3f} eV")
print(f"Exchange reaction free energy: {exchange:.4f} hartree")
print(f"Contact lost when G(HfO2) rises above {threshold:.4f} hartree")
print(f"With G(HfO2) = {g_oxide + 0.010:.3f} hartree, HfSi2|HfSiO4 window: "
      f"{replacement[0]:.5f} to {replacement[1]:.5f} hartree")
print(f"Random energy sets: contact present {present}, absent {absent} (count)")
print(f"O2 PBE/cc-pVDZ bond: {bond:.3f} bohr; frequency: {frequency:.5f} hartree")
print(f"Temperature: {TEMPERATURE:.0f} K; kT: {kT:.6f} hartree")
print(f"mu_O at 1 bar: formula {mu_one_bar:.5f}, level sums "
      f"{mu_from_sums:.5f} hartree")
silica_edge = phase_window["SiO2"][0]
for label, mu in (("HfSi2/HfO2+Si", low), ("HfO2+Si/HfSiO4", high),
                  ("Si/SiO2", silica_edge)):
    print(f"O2 pressure at {label}: {pressure_for(mu):.1e} bar")
print(f"mu_O at 1e-9 bar: {gas_mu(1e-9):.4f} hartree; stable: "
      + ", ".join(geometric_hull(gas_mu(1e-9))))
print("every check passed")
```

It prints:

```
Model formation free energies (hartree per formula unit):
  Hf      0.000
  Hf2Si   -0.065
  Hf3Si2  -0.120
  Hf5Si4  -0.225
  HfSi    -0.050
  HfSi2   -0.070
  Si      0.000
  SiO     -0.160
  SiO2    -0.330
  HfO2    -0.420
  HfSiO4  -0.760
Diagram: mu_O range (hartree), stable phases from Si to Hf
  -0.2500 to -0.2100: Si, HfSi2, HfSi, Hf5Si4, Hf3Si2, Hf2Si, Hf
  -0.2100 to -0.2050: Si, HfSi2, HfSi, Hf5Si4, Hf3Si2, Hf2Si, HfO2
  -0.2050 to -0.2025: Si, HfSi2, HfSi, Hf5Si4, Hf3Si2, HfO2
  -0.2025 to -0.1975: Si, HfSi2, HfSi, Hf5Si4, HfO2
  -0.1975 to -0.1950: Si, HfSi2, HfSi, HfO2
  -0.1950 to -0.1750: Si, HfSi2, HfO2
  -0.1750 to -0.1700: Si, HfO2
  -0.1700 to -0.1650: Si, HfSiO4, HfO2
  -0.1650 to 0.0000: SiO2, HfSiO4, HfO2
Equilibrium at x = 0.2 (formula units per metal atom):
  mu_O -0.180 hartree: 0.200 HfSi2 + 0.400 Si
    omega -0.01400, mu_Hf -0.0700, mu_Si -0.0000 hartree; O per metal 0.000
  mu_O -0.172 hartree: 0.800 Si + 0.200 HfO2
    omega -0.01520, mu_Hf -0.0760, mu_Si -0.0000 hartree; O per metal 0.400
  mu_O -0.168 hartree: 0.600 Si + 0.200 HfSiO4
    omega -0.01760, mu_Hf -0.0880, mu_Si -0.0000 hartree; O per metal 0.800
  mu_O -0.160 hartree: 0.600 SiO2 + 0.200 HfSiO4
    omega -0.03000, mu_Hf -0.1100, mu_Si -0.0100 hartree; O per metal 2.000
HfO2|Si window: -0.1750 to -0.1700 hartree
  the same in eV: -4.762 to -4.626 eV
  width: 0.0050 hartree = 0.136 eV
Exchange reaction free energy: 0.0100 hartree
Contact lost when G(HfO2) rises above -0.4150 hartree
With G(HfO2) = -0.410 hartree, HfSi2|HfSiO4 window: -0.17333 to -0.17250 hartree
Random energy sets: contact present 28, absent 12 (count)
O2 PBE/cc-pVDZ bond: 2.311 bohr; frequency: 0.00712 hartree
Temperature: 1200 K; kT: 0.003800 hartree
mu_O at 1 bar: formula -0.04983, level sums -0.04984 hartree
O2 pressure at HfSi2/HfO2+Si: 2.5e-29 bar
O2 pressure at HfO2+Si/HfSiO4: 3.4e-28 bar
O2 pressure at Si/SiO2: 4.8e-27 bar
mu_O at 1e-9 bar: -0.0892 hartree; stable: SiO2, HfSiO4, HfO2
every check passed
```
